# Inverse-square tail of the potential of an absorbing grain

**System.** An isolated, perfectly absorbing sphere of radius $a$ sits at rest in a plasma without drift. Far away, electrons and singly charged positive ions each have density $n$ and Maxwellian velocities, with temperatures $T_e$ and $T_i$.

**Conventions.**

- $e>0$, $\phi(\infty)=0$, $\tau=T_e/T_i$.
- The surface potential is negative: $\phi_s=-z\,kT_e/e$ with $z>0$.
- $m$ is the ion mass and $v$ the ion speed at infinity. The scaled ion energy is $u=mv^2/(2kT_i)$.
- $\lambda_D$ is the linearised Debye length of both species:
$$\frac{1}{\lambda_D^2}=\frac{ne^2}{\epsilon_0}\left(\frac{1}{kT_e}+\frac{1}{kT_i}\right).$$

**Premises.**

1. Ions move without collisions over the distances considered, none are created there, and none are trapped in bound orbits.
2. Orbital-motion-limited (OML) capture: an ion is absorbed if its energy and angular momentum permit it to be at $r=a$. Barriers of the effective potential farther out are left out of the model.
3. Electrons follow the Boltzmann relation. Problem 6 adds their absorption.

## Problem 1. Capture radius

Find the largest impact parameter $b_c$ at which an ion of speed $v$ is absorbed.

**Solution.** Let $v_a$ be the speed at the surface. Energy conservation gives
$$\tfrac12mv_a^2=\tfrac12mv^2+z\,kT_e .$$
A grazing ion moves tangentially at $r=a$, so angular momentum conservation gives $b_cv=av_a$. Hence
$$b_c^2=a^2\left(1+\frac{2z\,kT_e}{mv^2}\right)=a^2\left(1+\frac{z\tau}{u}\right).$$
Attraction makes $b_c>a$, and slow ions have the larger capture radius.

## Problem 2. The missing cone

At a distance $r\gg b_c$, what fraction of the ions of speed $v$ is missing? Neglect the potential at $r$ itself for now.

**Solution.** Take an ion at $r$ moving outward at angle $\theta$ to the radius. Without a grain, its incoming path would have had impact parameter $r\sin\theta$. If $r\sin\theta<b_c$, that path ended on the grain, so the outgoing ion is absent. The inward directions remain filled.

The empty cone has half-angle $\theta_c$ with $\sin\theta_c=b_c/r$. Its share of all directions is
$$\frac12\int_0^{\theta_c}\sin\theta\,d\theta=\frac12\left(1-\sqrt{1-\frac{b_c^2}{r^2}}\right)\simeq\frac{b_c^2}{4r^2}.$$

**Check by counting.** The outward current that the cone would have carried through a sphere of radius $r$ is
$$4\pi r^2\,nv\;\frac12\int_0^{\theta_c}\cos\theta\sin\theta\,d\theta=\pi b_c^2\,nv .$$
This is the capture rate of the grain. Each ion missing from the outgoing current has been absorbed.

## Problem 3. Average over the ion speeds

Average the missing fraction over the Maxwellian.

**Solution.** The normalised density weight in $u$ is $(2/\sqrt\pi)\sqrt u\,e^{-u}$. With it,
$$\left\langle\frac1u\right\rangle=\frac{2}{\sqrt\pi}\int_0^\infty u^{-1/2}e^{-u}\,du=2 .$$
Therefore
$$\left(\frac{\delta n_i}{n}\right)_{\rm abs}=-\frac{1}{4r^2}\langle b_c^2\rangle=-\frac{a^2}{4r^2}\,(1+2z\tau).$$

**The slowest ions.** The expansion of Problem 2 needs $b_c\ll r$. It fails for energies $u\lesssim z\tau a^2/r^2$. The density weight below an energy $u_1\ll1$ scales as $u_1^{3/2}$, so this group contributes at order $r^{-3}$. The coefficient of $r^{-2}$ stands. The expansion parameter is $a\sqrt{z\tau}/r$.

**Two different averages.** The density deficit contains $1+2z\tau$. The captured current contains $1+z\tau$, as Problem 9 shows, because a current carries an extra factor $v$ in its weight.

## Problem 4. Response of the ions to the potential

A weak negative potential $\phi(r)$ also changes the density of the ions that are present. Find this change to first order, and show that the potential leaves the leading absorption term unchanged.

**Solution.** Put $y=-e\phi(r)/kT_i\ge0$. An ion with energy $u$ at infinity has local kinetic energy $(u+y)kT_i$. By Liouville's theorem the phase-space density is constant along an orbit, so it remains proportional to $e^{-u}$. With all directions filled,
$$\frac{n_i}{n}=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt{u+y}\;e^{-u}\,du .$$
The slope at $y\to0$ is
$$\frac{2}{\sqrt\pi}\int_0^\infty\frac{e^{-u}}{2\sqrt u}\,du=1,$$
so $n_i/n=1+y$ to first order. Free ions thus give the same linear term as a Boltzmann factor, although no trapped ions are present.

For the cone, angular momentum conservation between $a$ and $r$ gives
$$\sin^2\theta_c=\frac{a^2}{r^2}\,\frac{u+z\tau}{u+y}.$$
Where the right side exceeds 1, the whole outward half is empty. One quarter of $\sin^2\theta_c$, weighted with the local density, yields the deficit
$$\frac{a^2}{4r^2}\,\frac{2}{\sqrt\pi}\int_0^\infty\frac{u+z\tau}{\sqrt{u+y}}\,e^{-u}\,du\;\longrightarrow\;\frac{a^2}{4r^2}(1+2z\tau)\qquad(y\to0).$$
To leading order the two effects add:
$$\frac{n_i}{n}=1-\frac{e\phi}{kT_i}-\frac{a^2}{4r^2}(1+2z\tau).$$

## Problem 5. The tail from quasineutrality

For $r\gg\lambda_D$ set $n_i=n_e$ and find $\phi(r)$.

**Solution.** The linearised Boltzmann relation is $n_e/n=1+e\phi/kT_e$. Equating the densities,
$$-\frac{e\phi}{kT_i}-\frac{a^2}{4r^2}(1+2z\tau)=\frac{e\phi}{kT_e}.$$
Multiply by $kT_e$ and collect $e\phi$:
$$\boxed{\;e\phi(r)=-kT_e\left(\frac{a}{2r}\right)^2\frac{1+2z\tau}{1+\tau}\;}$$

**Reading the result.**

- The missing ions leave a deficit of positive charge. A negative potential repairs it by drawing in ions and expelling electrons.
- The density $n$ cancels. At given $a$, $z$, $T_e$ and $\tau$, the tail does not depend on $\lambda_D$.
- For $\tau\to\infty$ at fixed $z$, it tends to $\phi=\phi_s\,a^2/(2r^2)$.

## Problem 6. Absorbed electrons

The grain absorbs electrons too. How much can this change the tail?

**Solution.** Let $w$ be the electron energy at infinity divided by $kT_e$. An electron reaches the grain if $w>z$, and repulsion reduces its capture radius to $b_e^2=a^2(1-z/w)$. The argument of Problems 2 and 3 gives an electron deficit $(a^2/4r^2)D_e$, with
$$D_e=\frac{2}{\sqrt\pi}\int_z^\infty\left(1-\frac zw\right)\sqrt w\,e^{-w}\,dw .$$
This is the average of a factor between 0 and 1, hence $0<D_e<1$. In the charge balance $1+2z\tau$ becomes $1+2z\tau-D_e$. The tail is weakened by a fraction smaller than $1/(1+2z\tau)$.

## Problem 7. Where quasineutrality holds

Use Poisson's equation to find the correction to the tail at finite $\lambda_D/r$.

**Solution.** Call the result of Problem 5 $\phi_t(r)\propto-1/r^2$. Insert the densities into $\nabla^2\phi=-(e/\epsilon_0)(n_i-n_e)$:
$$\lambda_D^2\nabla^2\phi=\phi-\phi_t .$$
Since $\nabla^2r^{-2}=2r^{-4}$, the first iteration gives
$$\phi\simeq\phi_t\left(1+\frac{2\lambda_D^2}{r^2}\right).$$
So $r\gg\lambda_D$ is the condition for quasineutrality.

A closed solution also exists. With $x=r/\lambda_D$, the product $r\phi$ obeys a one-dimensional equation with source proportional to $1/x$. A particular solution is
$$\phi=\phi_t\,S(x),\qquad S(x)=\frac x2\left[e^{-x}\,\mathrm{Ei}(x)-e^{x}\,\mathrm{Ei}(-x)\right].$$
For large $x$, $S=1+2/x^2+\dots$, in agreement with the iteration. The general solution that vanishes at infinity is
$$\phi=\phi_t\,S(x)+A\,\frac{e^{-r/\lambda_D}}{r}.$$
The second term is the Debye–Hückel form. Its amplitude $A$ is set by conditions near the grain, where the linear equation need not hold.

## Problem 8. The tail overtakes the screened potential

Compare $\phi_t$ with a Debye–Hückel potential that starts from the surface value,
$$\phi_{DH}=\phi_s\,\frac ar\,e^{-(r-a)/\lambda_D}.$$
Where are they equal, and how does the answer depend on the chosen amplitude? Take $a<\lambda_D$.

**Solution.** Their ratio is
$$\frac{\phi_t}{\phi_{DH}}=g\,\frac ar\,e^{(r-a)/\lambda_D},\qquad g=\frac{1+2z\tau}{4z(1+\tau)} .$$
The ratio falls for $r<\lambda_D$ and rises without bound for $r>\lambda_D$. At $r=a$ it equals $g$, which is below 1 if $z(4+2\tau)>1$. Under this condition there is one crossing outside the grain, and it lies beyond $\lambda_D$. With $x_c=r_c/\lambda_D$,
$$x_c\,e^{-x_c}=g\,\frac{a}{\lambda_D}\,e^{-a/\lambda_D},\qquad x_c>1 .$$

Now multiply the Debye–Hückel amplitude by $\beta$. The right side is divided by $\beta$, and differentiating the logarithm gives
$$\frac{dx_c}{d\ln\beta}=\frac{x_c}{x_c-1}.$$
The crossing moves with the logarithm of the amplitude. For any finite amplitude the tail wins at large $r$, since an exponential falls faster than a power.

## Problem 9. Floating potential

The grain collects no net current and emits no electrons. Find the equation for $z$.

**Solution.** The capture rate of a species is $n\langle\pi b^2v\rangle$. The weight for averages with the extra factor $v$ is $u\,e^{-u}$, normalised to 1. Relative to $n\pi a^2\langle v\rangle$ the rates are

- ions: $\displaystyle\int_0^\infty(u+z\tau)e^{-u}du=1+z\tau$;
- electrons: $\displaystyle\int_z^\infty(w-z)e^{-w}dw=e^{-z}$.

The mean speeds scale as $\sqrt{T/m}$ for each species. Equal rates require
$$e^{-z}=\sqrt{\frac{m_e}{m\,\tau}}\;(1+z\tau).$$
The left side falls with $z$ and the right side rises, so there is one root.

## Problem 10. Tungsten sphere in a hydrogen plasma

A tungsten sphere floats in an inductive H$_2$ plasma with $\lambda_D=$ 20 µm. Find its tail and the radius where the tail takes over.

**Model parameters.** Assumed are a radius $a=$ 1 µm, $kT_e=$ 3 eV, $kT_i=$ 0.05 eV and a grain temperature of 1000 K. The positive ions are assumed to be H$_3^+$, with mass 3.02 amu. Negative ions are assumed absent. The results below belong to this model.

**Step 1: density.** $\tau=$ 60.0, and the definition of $\lambda_D$ gives $n=$ 6.79 × 10⁹ cm$^{-3}$.

**Step 2: surface potential.** The floating condition gives $z=$ 1.71, so $\phi_s=$ −5.14 V.

**Step 3: is thermionic emission small?** The compiled work function of polycrystalline tungsten is $W=$ 4.55 eV (Tran 2019). Richardson's law for the emitted electron flux, with full transmission and the Schottky lowering $\Delta W$, reads
$$\Gamma_{th}=\frac{4\pi m_e(kT_g)^2}{h^3}\,e^{-(W-\Delta W)/kT_g},\qquad \Delta W=\sqrt{\frac{e^3E_s}{4\pi\epsilon_0}} .$$
For the surface field take the Debye–Hückel profile of Problem 8, $E_s=|\phi_s|(1/a+1/\lambda_D)$. Then $\Delta W=$ 0.0881 eV. The ion flux per surface area is $n\sqrt{kT_i/(2\pi m)}\,(1+z\tau)$. The ratio of emitted to collected flux is 6.9 × 10⁻¹³, so thermionic emission can be dropped from the balance. Other emission is left out by the premise of Problem 9.

**Step 4: tail.** The factor $(1+2z\tau)/(1+\tau)$ is 3.38. Thus
$$\phi_t(r)=-\frac{C}{r^2},\qquad C=\frac{kT_e}{e}\,\frac{a^2}{4}\,\frac{1+2z\tau}{1+\tau},$$
with $C=$ 2.54 V µm². By Problem 6, electron absorption lowers $C$ by a fraction below 0.0048.

**Step 5: crossing.** The condition of Problem 8 is met, since $z(4+2\tau)=$ 212. The root is $x_c=$ 5.45, hence $r_c=$ 109 µm. There each of the two potentials is −0.214 mV.

Halving the Debye–Hückel amplitude moves the crossing to 91.6 µm.

**Step 6: profile.** Magnitudes of the potentials:

| $r/\lambda_D$ | $r$ (µm) | Debye–Hückel (mV) | tail $\phi_t$ (mV) | $\phi_t S$ (mV) |
|---|---|---|---|---|
| 3 | 60.0 | 4.48 | 0.705 | 0.800 |
| 5 | 100 | 0.364 | 0.254 | 0.280 |
| 7 | 140 | 0.0352 | 0.130 | 0.137 |
| 10 | 200 | 0.00123 | 0.0635 | 0.0650 |

**Step 7: check the expansions at $r_c$.**

- Linear response: the sum of the two potentials gives $e|\phi|/kT_i=$ 0.0086.
- Missing cone: $a\sqrt{z\tau}/r_c=$ 0.093.
- Quasineutrality: $S(x_c)=$ 1.09.

All three small parameters, with $S-1$ as the third, decrease further out. At $10\lambda_D$ the tail exceeds the Debye–Hückel value by a factor of 52. In this model the distant potential of the tungsten sphere is therefore set by the ions it has absorbed.